# Restoring Unit Transmission in a Biased Double Barrier by Collector Thickness

## Problem

A GaAs well of width \(w=50\) Å lies between two AlGaAs barriers, each 40 Å thick. Electrons arrive from a GaAs emitter on the left and leave into a GaAs collector on the right. The barrier height is \(U_0=0.25\) eV, and the effective masses are 0.067 in GaAs and 0.092 in AlGaAs, in units of the electron mass. These are rough typical values.

At zero voltage the lowest resonance has peak transmission one. With \(V=0.10\) V across the three layers, a numerical solution gives a resonance at \(E_r=0.0248\) eV above the emitter band edge, with peak transmission 0.544. The resonant state then leaks into the emitter with partial width \(\Gamma_L=0.1857\) meV and into the collector with \(\Gamma_R=0.9539\) meV.

Keep the well, the emitter barrier, the materials and the voltage fixed. What collector-barrier thickness \(b_R\) restores unit peak transmission at 0.10 V, and does the current rise when it is restored?

The model is coherent, with one parabolic band and zero in-plane momentum. The potential falls linearly from the emitter edge \(z=0\) to the collector edge \(z=L=b_L+w+b_R\), and is flat outside:

\[
U(z)=U_{\rm layer}(z)-V\frac{z}{L},\qquad 0<z<L ,
\]

where \(U_{\rm layer}\) is \(U_0\) in the barriers and zero in the well. Energies are measured from the emitter band edge. The algebra uses atomic units, \(\hbar=e=m_e=1\), so \(V\) also denotes an energy.

## First estimate by scaling

Think of the well as a container with two leaks. A wave tuned to the resonance passes without reflection when the leaks are equal; the solution below derives this for a narrow resonance. The bias has made the collector leak too large by the factor \(e^\delta\), where

\[
\delta=\ln\frac{\Gamma_R}{\Gamma_L}
=\ln\frac{0.9539}{0.1857}=1.636 .
\]

The wave amplitude decays roughly as \(e^{-\kappa_R z}\) in the collector barrier. The leak is proportional to the amplitude squared, so \(\Gamma_R\propto e^{-2\kappa_R b_R}\) if slower factors are ignored. For \(\kappa_R\), take the potential at the middle of this barrier, 110 Å into the 130 Å structure:

\[
U_{\rm mid}-E_r=0.25-0.10\,\frac{110}{130}-0.0248=0.141\ \text{eV}.
\]

With \(\kappa_R=\sqrt{2m_b(U_{\rm mid}-E_r)}\) and barrier mass \(m_b=0.092\), this gives 0.0583 Å\(^{-1}\). Cancelling the factor \(e^\delta\) needs an extra thickness

\[
\Delta b\approx\frac{\delta}{2\kappa_R}
=\frac{1.636}{2(0.0583)}\approx14.0\ \text{Å}.
\]

The estimate is therefore \(b_R\approx54.0\) Å. It holds \(E_r\), \(\Gamma_L\) and \(\kappa_R\) fixed, although a thicker structure at the same voltage changes all three.

## Exact solution

### Propagation through the layers

Define \(\chi=\psi'/m\). The Schrödinger equation with position-dependent mass,

\[
-\frac12\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+U\psi=E\psi,
\]

becomes

\[
\psi'=m\chi,\qquad \chi'=2(U-E)\psi .
\]

Both \(\psi\) and \(\chi\) are continuous at an interface, the second because a jump in \(\chi\) would put a delta function in the equation.

In one layer write \(U=u-Fz\), with \(F=V/L\) and \(z\) measured from the layer's left edge. Let

\[
s=-(2mF)^{1/3},\qquad x=\frac{2m(U-E)}{s^2}.
\]

Then \(dx/dz=-2mF/s^2=s^3/s^2=s\), and \(\psi''=2m(U-E)\psi\) becomes \(d^2\psi/dx^2=x\psi\). Its solutions are \({\rm Ai}(x)\) and \({\rm Bi}(x)\). Put their values in the matrix

\[
W(z)=\begin{pmatrix}
{\rm Ai}(x)&{\rm Bi}(x)\\
s\,{\rm Ai}'(x)/m&s\,{\rm Bi}'(x)/m
\end{pmatrix}.
\]

A layer from \(z_0\) to \(z_1\) carries \((\psi,\chi)\) forward by \(W(z_1)W(z_0)^{-1}\). The ordered product of these matrices is a real matrix \(M\):

\[
\begin{pmatrix}\psi(L)\\ \chi(L)\end{pmatrix}
=M\begin{pmatrix}\psi(0)\\ \chi(0)\end{pmatrix}.
\]

For two solutions, \((\psi_1\chi_2-\psi_2\chi_1)'=0\), as substitution of the first-order equations shows. Hence \(\det M=1\).

### When transmission is one

Let \(m_w\) be the GaAs mass. The speeds outside are \(v_L=\sqrt{2E/m_w}\) and \(v_R=\sqrt{2(E+V)/m_w}\). For a unit incident wave with reflected amplitude \(r\) and transmitted amplitude \(t\),

\[
\psi(0)=1+r,\quad \chi(0)=iv_L(1-r),\quad
\psi(L)=t,\quad \chi(L)=iv_Rt .
\]

Since \(\det M=1\), the inverse relation is

\[
1+r=t(M_{22}-iv_RM_{12}),\qquad
iv_L(1-r)=t(-M_{21}+iv_RM_{11}).
\]

Divide the second equation by \(iv_L\) and add the first:

\[
2=t\left[M_{22}+\frac{v_R}{v_L}M_{11}
+i\left(\frac{M_{21}}{v_L}-v_RM_{12}\right)\right].
\]

Transmission is a ratio of fluxes, \(T=(v_R/v_L)|t|^2\). Introduce the scaled elements

\[
A=\sqrt{\frac{v_R}{v_L}}M_{11},\quad
B=\sqrt{v_Lv_R}\,M_{12},\quad
C=\frac{M_{21}}{\sqrt{v_Lv_R}},\quad
D=\sqrt{\frac{v_L}{v_R}}M_{22}.
\]

Multiplying the bracket by \(\sqrt{v_L/v_R}\) gives

\[
T=\frac{4}{(A+D)^2+(B-C)^2}.
\]

The scaling preserves the determinant, so \(AD-BC=1\). Expanding the squares,

\[
(A+D)^2+(B-C)^2=(A-D)^2+(B+C)^2+4(AD-BC),
\]

and therefore

\[
\frac1T=1+\frac{(A-D)^2+(B+C)^2}{4}.
\]

Unit transmission requires both squares to vanish:

\[
v_RM_{11}=v_LM_{22},\qquad M_{21}=-v_Lv_RM_{12}.
\tag{1}
\]

At zero bias, reflecting the symmetric structure reverses the sign of \(\chi\) and the direction of propagation. With \(\sigma={\rm diag}(1,-1)\), this means \(M^{-1}=\sigma M\sigma\). Comparing the diagonal elements gives \(M_{11}=M_{22}\). The speeds are also equal, so the first condition holds at every energy, and tuning the energy has one condition left to meet. Bias removes this identity. Energy alone must then satisfy two equations, which it generally cannot do. The thickness \(b_R\) supplies the second unknown.

### The balance of widths

Conditions (1) are exact within the model, but they do not show which barrier is too transparent. For that, consider a state \(u\) with outgoing waves on both sides. Its energy is complex, \(E_p=E_r-i\Gamma/2\), so its density decays as \(e^{-\Gamma\tau}\), with \(\tau\) the time. The flux is \(j={\rm Im}(\psi^*\chi)\). Integrating the continuity equation over the structure gives

\[
\Gamma N=j_{\rm out}(0)+j_{\rm out}(L),\qquad N=\int_0^L|u|^2dz .
\]

Each outward flux divided by \(N\) defines a partial width. For a narrow state the speeds may be taken at the real energy \(E_r\):

\[
\Gamma_L=\frac{v_L|u(0)|^2}{N},\qquad
\Gamma_R=\frac{v_R|u(L)|^2}{N},\qquad
\Gamma=\Gamma_L+\Gamma_R .
\]

To connect the widths with transmission, define the outgoing Green function by \((E-H)G(z,z')=\delta(z-z')\). The derivative term in \(E-H\) is \(\tfrac12 d\chi/dz\), so a source of strength \(iv_L\) at the emitter edge makes \(\chi\) jump by \(2iv_L\). In uniform material that source emits unit waves in both directions: \(\chi\) is \(iv_L\) on the right and \(-iv_L\) on the left, which is the required jump. The wave sent to the right is the unit incident wave. Hence

\[
t=iv_LG(L,0),\qquad T=v_Lv_R|G(L,0)|^2 .
\]

A closed well has \(G=\sum_n u_n(z)u_n(z')/(E-E_n)\) for real normalized states. Weak leakage shifts the nearest level to \(E_p\) and, to leading order, leaves the form of its term unchanged. If the resonance is narrow and isolated,

\[
G(L,0)\approx\frac{u(L)u(0)}{N(E-E_p)},\qquad
T(E)\approx\frac{\Gamma_L\Gamma_R}{(E-E_r)^2+\Gamma^2/4}.
\]

At the peak,

\[
T_{\rm pk}\approx\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2}
=\frac{4}{(e^{\delta/2}+e^{-\delta/2})^2}
={\rm sech}^2\frac{\delta}{2}.
\tag{2}
\]

This equals one when \(\Gamma_L=\Gamma_R\). For the original device it gives

\[
\frac{4(0.1857)(0.9539)}{(0.1857+0.9539)^2}=0.546,
\]

against 0.544 from the full transmission.

The widths show how the balance was lost. At zero bias both were 0.493 meV. The bias lowers the collector barrier and \(\Gamma_R\) rises. It also moves the resonance from 0.0757 eV down to 0.0248 eV, deeper below the top of the emitter barrier and nearer the emitter band edge, and \(\Gamma_L\) falls.

### The thickness

Solving \(\Gamma_L=\Gamma_R\) at fixed voltage gives \(b_R=53.175\) Å. Starting from this point, the two conditions (1) are solved together for \(E\) and \(b_R\):

\[
b_R=53.19\ \text{Å}=5.319\ \text{nm},\qquad E=0.02956\ \text{eV}.
\]

The decimals locate the root of the model, not a thickness that can be grown. Direct integration of the two first-order equations at this point, without Airy functions, gives \(T=1.00000000\). The two thicknesses differ by about 0.01 Å because the equality of widths is a narrow-resonance condition. At the exact root the widths are 0.2093 and 0.2090 meV.

## Comparison of estimate and solution

The estimate, 54.0 Å, exceeds the solution by 0.9 Å, or about 6% of the added thickness. The widths show where the difference arises.

At fixed voltage, a thicker collector barrier takes a larger share of the voltage drop. The potential at the well centre is \(-V(b_L+w/2)/L\). It changes from \(-50.0\) meV to

\[
-100\,\frac{65}{143.19}=-45.4\ \text{meV}.
\]

This rise of 4.6 meV accounts for most of the 4.7 meV rise in resonance energy. Meanwhile \(\Gamma_L\) grows from 0.1857 to 0.2093 meV, which supplies \(\ln(0.2093/0.1857)=0.12\) of the required change in \(\delta\). At the estimated decay rate, \(2\kappa_R=0.1165\) Å\(^{-1}\), this saves about 1.0 Å.

The collector width falls by \(\ln(0.9539/0.2090)=1.518\) over 13.19 Å, an average rate of 0.1151 Å\(^{-1}\). This is slightly slower than estimated and returns about 0.2 Å. The two corrections together explain the difference.

The peak is forgiving near balance. Equation (2) gives \(T_{\rm pk}\approx1-\delta^2/4\) for small \(\delta\), so a small thickness error enters quadratically. With a rough monolayer thickness of 2.83 Å, the nearest whole number is 19 monolayers, or 53.77 Å. The peak transmission is then 0.9987.

## Other voltages and limits

With both structures held fixed, the peak transmissions are:

| Voltage (V) | Original | Redesigned |
|---:|---:|---:|
| 0.00 | 1.000 | 0.518 |
| 0.05 | 0.868 | 0.824 |
| 0.10 | 0.544 | 1.000 |
| 0.12 | 0.385 | 0.956 |

The redesign moves the balance to the chosen voltage and gives it up at zero bias.

For the original device at small bias, reversing the voltage exchanges the two widths. Thus \(\delta\) is odd in \(V\), and the loss \(1-T_{\rm pk}\) starts as \(V^2\). Doubling the voltage from 0.05 to 0.10 V raises the loss from 0.132 to 0.456, a factor of 3.5. By (2), these losses correspond to \(\delta\approx0.76\) and \(1.64\), so \(\delta\) slightly more than doubles. The factor is still below four because the loss, \(1-{\rm sech}^2(\delta/2)=\tanh^2(\delta/2)\), grows more slowly than \(\delta^2/4\).

The opposite limit is a resonance approaching the emitter band edge. The outgoing condition there is \(\chi(0)=-iv_Lu(0)\), which tends to zero while \(u(0)\) stays finite. Hence \(\Gamma_L\propto v_L\propto\sqrt{E_r}\). Other quantities being fixed, the required collector thickness grows as \((4\kappa_R)^{-1}\ln(1/E_r)\). The narrow-resonance argument fails once \(E_r\) is comparable with \(\Gamma\), and below the edge no propagating emitter wave can reach the resonance.

## Does the current rise?

Unit height does not mean a large area. Integrating the resonance formula gives

\[
\int T\,dE\approx\frac{2\pi\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R},
\]

which increases with either width. Thickening the collector barrier makes the peak taller but narrower: its area falls from 0.977 to 0.657 meV.

For the current at zero temperature, count two spins and all in-plane momenta. At longitudinal energy \(E\), the occupied in-plane states fill a disc of area \(2\pi m_w(E_F-E)\). With \(v_z\,dk_z=dE\),

\[
J=\frac{2}{(2\pi)^3}\int_0^{E_F}T(E)\,2\pi m_w(E_F-E)\,dE
=\frac{m_w}{2\pi^2}\int_0^{E_F}T(E)(E_F-E)\,dE .
\]

Contacts with \(10^{18}\) electrons per cm³ have \(E_F=0.0544\) eV. The collector Fermi level lies 0.10 eV lower, below the emitter band edge, so there is no return current at these energies. The current density falls from \(3.06\times10^4\) to \(1.76\times10^4\) A/cm². The area contributes a factor 0.67. The higher resonance has fewer occupied states behind it, which contributes \((0.0544-0.0296)/(0.0544-0.0248)=0.84\). Their product, 0.56, is close to the calculated ratio 0.57. Within this flat-contact model, restoring the peak therefore lowers the current.

## The model beside a real diode

The model omits several effects whose size can be estimated roughly. Of those that leave the contacts flat, the loss of phase coherence lowers the peak most; the contact potential, treated below, can remove it. A rough phase-breaking time of 1 ps gives a width \(\Gamma_\phi=0.66\) meV, larger than the total escape width of 0.42 meV. Treated as uniform loss from the coherent wave, it replaces \(\Gamma\) by \(\Gamma+\Gamma_\phi\) in the denominator of (2), and the coherent peak drops to 0.15. Scattered electrons may still carry current. At fixed \(\Gamma_L\), maximizing \(\Gamma_R/(\Gamma_L+\Gamma_R+\Gamma_\phi)^2\) gives \(\Gamma_R=\Gamma_L+\Gamma_\phi\), so equal widths are the right design rule when \(\Gamma_\phi\ll\Gamma\). That condition fails for a time of 1 ps. The original device then has a coherent peak of 0.22, higher than the redesigned one, and the best collector barrier is only about 42 Å thick.

Two other corrections each move the balanced thickness by less than 1 Å. A self-consistent charge sheet in the well raises its potential by 11 meV and changes the balanced thickness to 52.6 Å. Including such charge in both devices lowers the ratio of new to old current from 0.57 to about 0.45. Nonparabolic masses give 54.0 Å if each material has a single mass, and 52.8 to 52.9 Å, depending on whether the contacts are also nonparabolic, if the mass follows the local energy relative to the band edge, so even the sign of this small shift depends on the treatment. For the largest occupied in-plane energy, the mass difference leaves the peak at 0.999. The contacts also take part of the voltage. A zero-temperature Thomas–Fermi estimate gives a drop of about 38 mV in the collector and 34 mV in the emitter, so the redesigned device needs a terminal voltage near 0.17 V. The emitter drop exceeds the resonance energy. Without well charge, the resonance then lies about 4 meV below the band edge deep in the emitter, and in the original device, where the drop is about 37 mV, about 12 meV below it. Propagating electrons from deep in the emitter cannot reach such a resonance coherently, and with the Thomas–Fermi contact potential included their transmission stays below 0.01 in both devices; states in the accumulation layer, which the model omits, would have to supply the current. Charge in the well raises the resonance and weakens the emitter field. With the sheet charge estimated for flat contacts, the resonance of the redesigned device returns above that edge (39 meV against a drop of 26 meV), while that of the original device stays below it (29 meV against 33 meV). The current comparison above therefore does not decide which real device carries more. The thickness and currents found here belong to flat contacts, and a real design needs the contact potential as well. The field, 0.07 MV/cm, is well below a rough breakdown field of 0.4 MV/cm. At 300 K the thermal energy, 26 meV, far exceeds the resonance width, so the current still depends on the area of the peak rather than on its height; in the flat-contact model, energies above 0.10 eV then carry about 5% of the current of the redesigned device, mostly below the barrier top, with about 0.4% passing over the emitter barrier, and the ratio of new to old current is about 0.61.

## Numbers as computed

```
Barrier height: 0.25 eV
Well mass, barrier mass: 0.067, 0.092 m_e
Well, emitter barrier: 50, 40 angstrom
Chosen voltage: 0.10 V
Zero bias resonance: 0.07567 eV
Zero bias GL, GR: 0.4927, 0.4927 meV
Zero bias peak T: 1.000000
Symmetric biased resonance: 0.02484 eV
Symmetric biased GL, GR: 0.1857, 0.9539 meV
Symmetric biased peak T: 0.5441
Log width ratio delta: 1.6363
Mean collector decay constant: 0.05826 1/angstrom
First thickness estimate: 54.04 angstrom
Thickness from equal widths: 53.175 angstrom
Thickness from exact conditions: 53.187 angstrom
Same thickness: 5.3187 nm
Energy of unit transmission: 0.029563 eV
Rebalanced GL, GR: 0.2093, 0.2090 meV
Directly integrated T there: 1.00000000
V=0.00 V: peak T symmetric 1.0000, new 0.5183
V=0.05 V: peak T symmetric 0.8681, new 0.8240
V=0.10 V: peak T symmetric 0.5441, new 1.0000
V=0.12 V: peak T symmetric 0.3846, new 0.9557
Peak area symmetric, new: 0.9768, 0.6571 meV
Contact doping: 1.0e+18 cm^-3
Emitter Fermi energy: 0.05442 eV
Current symmetric, new: 3.057e+04, 1.756e+04 A/cm2
Monolayer (rough): 2.83 angstrom
Nearest collector barrier: 19 monolayers
Rounded thickness: 53.77 angstrom
Peak T after rounding: 0.99872
Phase-breaking time (rough): 1.0 ps
Phase-breaking width: 0.6582 meV
Coherent peak T with phase breaking: 0.1504
Thermal energy 77 K, 300 K: 6.64, 25.85 meV
Over-barrier current estimate 300 K: 3.75e+02 A/cm2
Largest in-plane energy: 24.86 meV
Peak T at that in-plane energy: 0.99940
Relative permittivity (rough): 12.9
Self-consistent well density: 2.275e+11 cm^-2
Well potential rise: 11.33 meV
Peak T with well charge: 0.9987
Retuned thickness with this charge: 52.58 angstrom
Band gaps well, barrier (rough): 1.42, 1.80 eV
Nonparabolic masses: 0.0705, 0.0831 m_e
Retuned thickness, those masses: 53.99 angstrom
Field in new structure: 0.0698 MV/cm
Breakdown field (rough): 0.4 MV/cm
Collector depletion drop: 17.39 mV
```
